\section*{Filled bands carry no charge or energy current}

\subsection*{Conventions and premises}

\begin{itemize}
\item Independent electrons of charge $-e$ ($e>0$) move in a fixed periodic potential. The crystal is infinite, so sums over $\mathbf k$ are integrals.
\item Primitive vectors are $\mathbf a_i$, the cell volume is $V_c$, and $\mathbf G$ is a reciprocal lattice vector. BZ denotes one primitive cell of reciprocal space.
\item $g$ is the number of spin states that share $E(\mathbf k)$. A band is filled when all $g$ states at each $\mathbf k$ of the BZ are occupied.
\item Currents are evaluated at zero field. The velocity of a Bloch state is then $\mathbf v=\nabla_{\mathbf k}E/\hbar$ (Hellmann--Feynman theorem), and the state carries the energy flux $E\mathbf v$.
\end{itemize}

The charge and energy current densities of a filled band are
\begin{equation}
\mathbf j=-\frac{ge}{(2\pi)^3}\int_{\rm BZ}\mathbf v\,d^3k,\qquad
\mathbf j_E=\frac{g}{(2\pi)^3}\int_{\rm BZ}E\,\mathbf v\,d^3k .
\label{currents}
\end{equation}

\subsection*{Setting: a model valence band for silicon}

The gap of silicon is $E_g=1.12$~eV (300~K; compiled value, Wing 2021). Energies are counted from the conduction-band edge, so the valence-band top lies at $-E_g$. The lattice is the face-centred cubic one of the diamond structure, with an assumed cubic edge $a=0.5$~nm. One spin-doubled band ($g=2$) of assumed width $W=3$~eV has the assumed dispersion
\begin{equation}
E(\theta)=-E_g-\frac W2(1-\cos\theta),\qquad \theta=\mathbf k\cdot\mathbf a_1 .
\label{model}
\end{equation}
Here $|\mathbf a_1|=b=a/\sqrt2$ and $V_c=a^3/4$. The filled band holds $n=2/V_c=64$ electrons per nm$^3$. The velocity points along $\mathbf a_1$, with component
\begin{equation}
v(\theta)=\frac b\hbar\frac{dE}{d\theta}=-\frac{Wb}{2\hbar}\sin\theta .
\label{velocity}
\end{equation}

A field pulse of strength $\mathcal F=0.01$~V/nm, antiparallel to $\mathbf a_1$, lasts $\tau=100$~fs. Scattering and transitions to other bands are excluded. By $\hbar\dot{\mathbf k}=-e\boldsymbol{\mathcal F}$, each electron moves from $\mathbf k$ to $\mathbf k+\mathbf q$, with
\begin{equation}
\varphi=\mathbf q\cdot\mathbf a_1=\frac{e\mathcal F\tau b}{\hbar}=0.537\ \text{rad}.
\label{shift}
\end{equation}
Question: which currents flow after the pulse?

\subsection*{Attempt (WRONG)}

\textbf{This argument is wrong and so is its answer.}

\begin{enumerate}
\item Before the pulse $E(-\mathbf k)=E(\mathbf k)$, hence $\mathbf v(-\mathbf k)=-\mathbf v(\mathbf k)$. The states $\mathbf k$ and $-\mathbf k$ cancel in pairs, and both currents vanish.
\item After the pulse the electron that started at $\mathbf k$ has energy $E(\mathbf k+\mathbf q)$. As a function of $\mathbf k$ this is not even.
\item Evenness is necessary for zero current. Cancellation works inside a pair $(\mathbf k,-\mathbf k)$ and nowhere else, so what the pairs leave over adds up in magnitude.
\item The mean velocity left over in a pair is
\begin{equation}
u(\theta)=\tfrac12\left[v(\varphi+\theta)+v(\varphi-\theta)\right]
=-\frac{Wb}{2\hbar}\sin\varphi\cos\theta .
\label{residue}
\end{equation}
The mean of $|\cos\theta|$ over a period is $2/\pi$, so
\begin{equation}
j_{\rm wrong}=en\,\langle|u|\rangle=\frac{enWb}{\pi\hbar}\,|\sin\varphi|
=2.69\ \text{mA/nm}^2 .
\label{jwrong}
\end{equation}
\item With $A=E_g+W/2$, the mean energy flux left over in a pair is
\begin{equation}
s(\theta)=\frac{Wb}{2\hbar}\sin\varphi\left[A\cos\theta-\frac W2\cos\varphi\cos2\theta\right].
\label{eresidue}
\end{equation}
For $0<\varphi<\pi/2$ the bracket is positive at $\theta=0$ and negative at $\theta=\pi$. It is quadratic in $\cos\theta$, so it changes sign once in between, at
\begin{equation}
\cos\theta_*=\frac{A-\sqrt{A^2+2W^2\cos^2\varphi}}{2W\cos\varphi},
\qquad \theta_*=1.94\ \text{rad}.
\label{thetastar}
\end{equation}
Integration of the magnitude on both sides of $\theta_*$ gives
\begin{equation}
j_{E,\rm wrong}=n\langle|s|\rangle=\frac{nWb}{\pi\hbar}|\sin\varphi|
\left[A\sin\theta_*-\frac W4\cos\varphi\sin2\theta_*\right]
=7.74\ \text{mW/nm}^2 .
\label{jewrong}
\end{equation}
\end{enumerate}
Wrong conclusion: the filled band carries charge and energy after the pulse.

\subsection*{Symptom}

Compare the occupied states before and after the pulse. With Bloch states normalised to a delta function in $\mathbf k$, the projector on the occupied states after the pulse is
\begin{equation}
P_{\mathbf q}=\sum_{\sigma}\int_{\rm BZ}
|\psi_{\mathbf k+\mathbf q,\sigma}\rangle\langle\psi_{\mathbf k+\mathbf q,\sigma}|\,d^3k
=\sum_{\sigma}\int_{\rm BZ}
|\psi_{\mathbf k\sigma}\rangle\langle\psi_{\mathbf k\sigma}|\,d^3k=P_{\mathbf 0}.
\label{projector}
\end{equation}
The spin-summed projector at $\mathbf k+\mathbf G$ equals that at $\mathbf k$, and the integral of a periodic function over a full cell does not depend on where the cell starts.

The pulse has therefore moved each electron and left the occupied space unchanged. For independent electrons $P$ fixes the expectation value of each one-particle operator, the two currents included. The attempt gives zero before the pulse and \eqref{jwrong} after it. One and the same state would carry two different currents.

\subsection*{The faulty line}

It is step 3. Step 1 proves
\begin{equation}
E(-\mathbf k)=E(\mathbf k)\ \text{for all }\mathbf k
\quad\Longrightarrow\quad \mathbf j=\mathbf j_E=\mathbf 0 ,
\end{equation}
which makes evenness sufficient. Step 3 uses the converse, which does not follow. The residues \eqref{residue} and \eqref{eresidue} are correct. The bars around them in \eqref{jwrong} and \eqref{jewrong} are not: currents add with their signs, and different pairs can cancel each other.

\subsection*{Mended derivation}

\textbf{Lemma.} Let $f(\mathbf k)$ be continuous, piecewise smooth along lines with bounded gradient, and periodic, $f(\mathbf k+\mathbf G)=f(\mathbf k)$. Then $\int_{\rm BZ}\nabla_{\mathbf k}f\,d^3k=\mathbf 0$.

\textbf{Proof.} Use the coordinates $\theta_i=\mathbf k\cdot\mathbf a_i$. One cell of reciprocal space is $0\le\theta_i<2\pi$. The chain rule and the Jacobian give
\begin{equation}
\nabla_{\mathbf k}f=\sum_i\mathbf a_i\frac{\partial f}{\partial\theta_i},\qquad
d^3k=\frac{d\theta_1\,d\theta_2\,d\theta_3}{V_c}.
\end{equation}
In the $i$-th term, integrate over $\theta_i$ first:
\begin{equation}
\int_0^{2\pi}\frac{\partial f}{\partial\theta_i}\,d\theta_i
=f\big|_{\theta_i=2\pi}-f\big|_{\theta_i=0}=0 .
\label{boundary}
\end{equation}
The two end points differ by a reciprocal lattice vector. Each term vanishes. $\square$

\textbf{Currents.} Insert $\mathbf v=\nabla_{\mathbf k}E/\hbar$ in \eqref{currents} and use $E\,\nabla_{\mathbf k}E=\nabla_{\mathbf k}(E^2/2)$:
\begin{equation}
\mathbf j=-\frac{ge}{(2\pi)^3\hbar}\int_{\rm BZ}\nabla_{\mathbf k}E\,d^3k=\mathbf 0,\qquad
\mathbf j_E=\frac{g}{(2\pi)^3\hbar}\int_{\rm BZ}\nabla_{\mathbf k}\frac{E^2}{2}\,d^3k=\mathbf 0 .
\label{result}
\end{equation}
Both $E$ and $E^2/2$ are periodic, so the lemma covers both. The relation between $E(\mathbf k)$ and $E(-\mathbf k)$ was not used.

\textbf{Rigid shift.} $E(\mathbf k+\mathbf q)$ has the same periods in $\mathbf k$ as $E(\mathbf k)$. Equation \eqref{result} holds with $E(\mathbf k+\mathbf q)$ in place of $E(\mathbf k)$, for each $\mathbf q$.

\textbf{Energy zero.} Replacing $E$ by $E+C$ adds $-C\,\mathbf j/e$ to $\mathbf j_E$. This is zero because $\mathbf j=\mathbf 0$.

\textbf{Touching bands.} Number the bands by energy at each $\mathbf k$. Along a line in $\mathbf k$ the levels can be joined into analytic branches (Rellich's theorem). The ordered band $E_n$ then switches between branches where they meet; it stays continuous and piecewise smooth, and \eqref{boundary} holds piece by piece. A set of filled valence bands thus carries no current even when its members touch.

\subsection*{Check 1: the model band}

Keep the signs in \eqref{residue} and \eqref{eresidue}:
\begin{equation}
\int_0^{2\pi}u\,d\theta\propto\int_0^{2\pi}\cos\theta\,d\theta=0,\qquad
\int_0^{2\pi}s\,d\theta=0 .
\end{equation}
For the charge current, the pair at $\theta$ is cancelled by the pair at $\pi-\theta$, since $\cos(\pi-\theta)=-\cos\theta$.

\subsection*{Check 2: a band that is not even about any point}

Inversion symmetry makes the ordered bands even in $\mathbf k$, and so does time-reversal symmetry. A band that is not even requires both to be broken. Take, with real $\beta\neq0$,
\begin{equation}
E(\theta)=-E_0+\frac W2\left(\cos\theta+\beta\sin2\theta\right).
\label{nosym}
\end{equation}
Evenness about some $\theta_0$ would need $\sin\theta_0=0$ from the first harmonic and $\cos2\theta_0=0$ from the second. These conditions contradict each other, so no shift of origin restores evenness. The pair mean of $dE/d\theta$ is
\begin{equation}
\tfrac12\left[E'(\theta)+E'(-\theta)\right]=\beta W\cos2\theta .
\end{equation}
It is non-zero for almost all pairs, and its integral over the period is zero. The integral of $E\,E'$ vanishes as well, because $E^2/2$ returns to its initial value.

\subsection*{Check 3: filling does the work}

Let the band \eqref{model} be occupied for $|\theta|<\theta_F$ before the pulse, at all $\theta_2,\theta_3$. After the pulse the current along $\mathbf a_1$ is
\begin{equation}
j(\theta_F)=-\frac{2e}{V_c}\int_{-\theta_F}^{\theta_F}v(\theta+\varphi)\,\frac{d\theta}{2\pi}
=\frac{enWb}{2\pi\hbar}\sin\theta_F\sin\varphi .
\label{partial}
\end{equation}
The dispersion is the same even function for each $\theta_F$. The current is non-zero for $0<\theta_F<\pi$ at the present $\varphi$, and it vanishes at $\theta_F=\pi$, where the band is full.

\subsection*{Size of the error}

The correct currents are zero, so the error is the whole of the wrong answer. The values belong to the model band, since $a$, $W$ and the dispersion are assumed.

\begin{center}
\begin{tabular}{lcc}
\hline
Quantity after the pulse & wrong & correct\\
\hline
charge current density (mA/nm$^2$) & 2.69 & 0\\
energy current density (mW/nm$^2$) & 7.74 & 0\\
mean velocity per electron (nm/fs) & 0.262 & 0\\
\hline
\end{tabular}
\end{center}

The first row of the table can be set against a current that does flow. For the half-filled band, $\theta_F=\pi/2$, equation \eqref{partial} gives 1.35~mA/nm$^2$. The wrong argument assigns the full band twice this current. The occupied half $|\theta|<\pi/2$ and the other half carry equal and opposite currents after the shift; the wrong argument adds their magnitudes, and the correct sum is zero.